# Midgap Decay-Constant Error from an Underestimated MgO Gap: a program that tests the result

```python
"""Midgap decay constant of a symmetric two-band tunnel barrier.
Result under test: kappa = gap/(2*hbar*v), so at fixed v a wrong gap gives
the relative error gap_wrong/gap_right - 1.
kappa: amplitude decay constant (1/nm); transmission falls as exp(-2 kappa d).
hv: hbar times interband velocity (eV nm); energy is measured from midgap (eV).
Bands: H = (gap/2) beta + hv alpha.k ; d: barrier thickness (nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

gap_right, gap_wrong = 7.8, 4.7
hv, d = 0.85, 1.0
offset, bias, temperature = 1.0, 0.5, 300.0
permittivity, breakdown = 3.0, 10.0   # rough values; breakdown in MV/cm
gaps = (gap_right, gap_wrong)

h2m = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m, eV nm^2
bare = h2m / 2
bohr = const.physical_constants["Bohr radius"][0] * 1e9
kT = const.k * temperature / const.e

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)
alpha_x, alpha_y, beta = np.kron(sx, sx), np.kron(sx, sy), np.kron(sz, one)


def decay(gap, energy=0.0, k_par=0.0, velocity=hv):
    """Decay constant from eigenvalues of the wave-vector matrix."""
    m = alpha_x @ (energy * np.eye(4) - gap / 2 * beta
                   - velocity * k_par * alpha_y) / velocity
    k = np.linalg.eigvals(m)
    assert np.max(np.abs(k.real)) < 1e-6
    return np.max(k.imag)


def edge_mass(gap, velocity=hv, quadratic=0.0):
    """Conduction-edge mass (electron masses) by finite differences."""
    step = 0.01

    def top(k):
        h = gap / 2 * sz + velocity * k * sx + quadratic * k**2 * one
        return np.linalg.eigvalsh(h)[-1]
    return h2m * step**2 / (top(step) - 2 * top(0.0) + top(-step))


def transmission(gap, thickness, energy=0.0, voltage=0.0):
    """Integrate the wave equation between gapless leads of the same v."""
    def slope(x, psi):
        local = energy - voltage * (0.5 - x / thickness)
        return 1j / hv * (sx @ (local * psi - gap / 2 * (sz @ psi)))
    start = np.array([1, 1], complex) / np.sqrt(2)
    sol = solve_ivp(slope, (thickness, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    incoming = np.sum(sol.y[:, -1]) / np.sqrt(2)
    return 1 / abs(incoming)**2


def decay_bare(gap, velocity):
    """Evanescent root when bare*k^2 is added to both bands, at midgap."""
    a0, a1 = gap / 2 * sz, velocity * sx
    companion = np.block([[np.zeros((2, 2)), one], [-a0 / bare, -a1 / bare]])
    k = np.linalg.eigvals(companion)
    roots = [z.imag for z in k if abs(z.real) < 1e-6 and z.imag > 1e-6]
    assert len(roots) == 1
    return roots[0]


def percent(new, old):
    return 100 * (new / old - 1)


# Decay constants: eigenvalues against the derived formula.
for gap in gaps:
    for energy in (0.0, 0.6, -1.0, 2.0):
        for k_par in (0.0, 1.3):
            formula = np.sqrt(((gap / 2)**2 - energy**2) / hv**2 + k_par**2)
            assert abs(decay(gap, energy, k_par) / formula - 1) < 1e-9
kr, kw = [decay(g) for g in gaps]
assert abs(kw - kr - (gap_wrong - gap_right) / (2 * hv)) < 1e-9
for other_v in (0.5, 1.4):
    ratio = decay(gap_wrong, velocity=other_v) / decay(gap_right, velocity=other_v)
    assert abs(ratio - gap_wrong / gap_right) < 1e-9

# Edge masses, and the different error when the mass is held fixed.
mr, mw = [edge_mass(g) for g in gaps]
for gap, mass in zip(gaps, (mr, mw)):
    assert abs(mass / (h2m * gap / (2 * hv**2)) - 1) < 1e-5
v_same_mass = brentq(lambda v: edge_mass(gap_wrong, v) - mr, 0.3, 1.5)
k_same_mass = decay(gap_wrong, velocity=v_same_mass)
assert abs(k_same_mass / kr - np.sqrt(gap_wrong / gap_right)) < 1e-5

# Transmission by integration: closed form, slope, equivalent thickness.
tr, tw = [transmission(g, d) for g in gaps]
for gap, k, t in zip(gaps, (kr, kw), (tr, tw)):
    assert abs(t * np.cosh(k * d)**2 - 1) < 1e-6
    log_slope = np.log(transmission(gap, 2.5) / transmission(gap, 2.0)) / 0.5
    assert abs(log_slope / (-2 * k) - 1) < 1e-4
d_equal = brentq(lambda x: np.log(transmission(gap_wrong, x) / tr), 1.0, 2.5)
assert abs(d_equal / (d * gap_right / gap_wrong) - 1) < 1e-6

# Neglected effect: Fermi level away from midgap.
kor, kow = [decay(g, offset) for g in gaps]

# Neglected effect: bare-mass term, v kept or refitted to the edge mass.
v_refit = np.sqrt(gap_right * (h2m / (2 * mr) - bare))
assert abs(edge_mass(gap_right, v_refit, bare) / mr - 1) < 1e-4
bare_sets = []
for v in (hv, v_refit):
    pair = [decay_bare(g, v) for g in gaps]
    for gap, k in zip(gaps, pair):
        square = (-v**2 + np.sqrt(v**4 + bare**2 * gap**2)) / (2 * bare**2)
        assert abs(k / np.sqrt(square) - 1) < 1e-8
    bare_sets.append(pair)

# Neglected effect: sum over in-plane momentum, with a constant prefactor.
# This needs strongly doped leads: at midgap gapless leads have only k_par = 0.
sums = []
for k in (kr, kw):
    value = quad(lambda q: q * np.exp(-2 * d * (np.hypot(k, q) - k)),
                 0, 40, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    assert abs(value / ((2 * k * d + 1) / (4 * d**2)) - 1) < 1e-7
    sums.append(value * np.exp(-2 * k * d))
exp_ratio = np.exp(2 * (kr - kw) * d)
sum_ratio = sums[1] / sums[0]

# Neglected effect: image charges narrow the gap (barrier centre).
n = np.arange(1, 20001)
partial = np.cumsum((-1.0)**n / n)
image_sum = -(partial[-1] + partial[-2]) / 2
assert abs(image_sum - np.log(2)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
narrowing = 2 * coulomb * image_sum / (permittivity * d)
kir, kiw = [decay(g - narrowing) for g in gaps]

# Neglected effects: bias and temperature.
field = bias / d * 10                                  # V/nm to MV/cm
biased = [transmission(g, d, voltage=bias) for g in gaps]
energies = np.linspace(-15 * kT, 15 * kT, 61)
weight = 1 / (4 * kT * np.cosh(energies / (2 * kT))**2)
spacing = energies[1] - energies[0]
assert abs(np.sum(weight) * spacing - 1) < 1e-5
warm = [np.sum(weight * np.array([transmission(g, d, e) for e in energies]))
        * spacing for g in gaps]
log_boltzmann = -gap_wrong / 2 / kT / np.log(10)

print(f"gap, right / wrong: {gap_right:.1f} / {gap_wrong:.1f} eV")
print(f"hbar*v: {hv:.2f} eV nm; thickness: {d:.1f} nm")
print(f"interband velocity: {hv * const.e * 1e-9 / const.hbar:.3e} m/s")
print(f"kappa, right gap: {kr:.4f} 1/nm")
print(f"kappa, wrong gap: {kw:.4f} 1/nm")
print(f"error of kappa: {kw - kr:.4f} 1/nm = {(kw - kr) * bohr:.5f} 1/bohr")
print(f"relative error of kappa: {percent(kw, kr):.2f} %")
print(f"error of transmission decay constant 2*kappa: {2 * (kw - kr):.4f} 1/nm")
print(f"edge mass, right / wrong gap: {mr:.4f} / {mw:.4f} electron masses")
print(f"fixed mass instead: hbar*v at wrong gap: {v_same_mass:.4f} eV nm")
print(f"fixed mass instead: kappa at wrong gap: {k_same_mass:.4f} 1/nm")
print(f"fixed mass instead: relative error: {percent(k_same_mass, kr):.2f} %")
print(f"transmission, right gap: {tr:.4e}")
print(f"transmission, wrong gap: {tw:.4e}")
print(f"transmission ratio wrong/right: {tw / tr:.2f}")
print(f"pure exponential ratio: {exp_ratio:.2f}")
print(f"wrong-gap thickness of equal transmission: {d_equal:.4f} nm")
print(f"Fermi offset from midgap: {offset:.1f} eV")
print(f"  kappa right / wrong: {kor:.4f} / {kow:.4f} 1/nm")
print(f"  relative error: {percent(kow, kor):.2f} %")
for label, v, pair in zip(("v kept", "v refitted"), (hv, v_refit), bare_sets):
    print(f"bare-mass term, {label}: hbar*v = {v:.4f} eV nm")
    print(f"  kappa right / wrong: {pair[0]:.4f} / {pair[1]:.4f} 1/nm")
    print(f"  change of right kappa: {percent(pair[0], kr):.2f} %")
    print(f"  relative gap error: {percent(pair[1], pair[0]):.2f} %")
print(f"in-plane sum, constant prefactor: current ratio wrong/right: {sum_ratio:.2f}")
print(f"optical permittivity (rough input): {permittivity:.1f}")
print(f"image narrowing of gap at centre: {narrowing:.3f} eV")
print(f"  kappa right / wrong: {kir:.4f} / {kiw:.4f} 1/nm")
print(f"  relative error: {percent(kiw, kir):.2f} %")
print(f"bias: {bias:.1f} V; field: {field:.1f} MV/cm")
print(f"field / rough breakdown field of {breakdown:.0f} MV/cm: {field / breakdown:.2f}")
print(f"bias change of T at central energy, right / wrong gap: {percent(biased[0], tr):.2f} / "
      f"{percent(biased[1], tw):.2f} %")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"thermal change of T, right / wrong gap: {percent(warm[0], tr):.3f} / "
      f"{percent(warm[1], tw):.3f} %")
print(f"log10 Boltzmann factor to band edge, wrong gap: {log_boltzmann:.1f}")
print("tests ok")
```

Running it gives:

```
gap, right / wrong: 7.8 / 4.7 eV
hbar*v: 0.85 eV nm; thickness: 1.0 nm
interband velocity: 1.291e+06 m/s
kappa, right gap: 4.5882 1/nm
kappa, wrong gap: 2.7647 1/nm
error of kappa: -1.8235 1/nm = -0.09650 1/bohr
relative error of kappa: -39.74 %
error of transmission decay constant 2*kappa: -3.6471 1/nm
edge mass, right / wrong gap: 0.4113 / 0.2478 electron masses
fixed mass instead: hbar*v at wrong gap: 0.6598 eV nm
fixed mass instead: kappa at wrong gap: 3.5616 1/nm
fixed mass instead: relative error: -22.38 %
transmission, right gap: 4.1369e-04
transmission, wrong gap: 1.5748e-02
transmission ratio wrong/right: 38.07
pure exponential ratio: 38.36
wrong-gap thickness of equal transmission: 1.6596 nm
Fermi offset from midgap: 1.0 eV
  kappa right / wrong: 4.4348 / 2.5019 1/nm
  relative error: -43.59 %
bare-mass term, v kept: hbar*v = 0.8500 eV nm
  kappa right / wrong: 4.4977 / 2.7440 1/nm
  change of right kappa: -1.97 %
  relative gap error: -38.99 %
bare-mass term, v refitted: hbar*v = 0.6522 eV nm
  kappa right / wrong: 5.6761 / 3.5291 1/nm
  change of right kappa: 23.71 %
  relative gap error: -37.82 %
in-plane sum, constant prefactor: current ratio wrong/right: 24.61
optical permittivity (rough input): 3.0
image narrowing of gap at centre: 0.665 eV
  kappa right / wrong: 4.1968 / 2.3733 1/nm
  relative error: -43.45 %
bias: 0.5 V; field: 5.0 MV/cm
field / rough breakdown field of 10 MV/cm: 0.50
bias change of T at central energy, right / wrong gap: 0.31 / 0.31 %
temperature: 300 K; kT: 0.02585 eV
thermal change of T, right / wrong gap: 0.052 / 0.070 %
log10 Boltzmann factor to band edge, wrong gap: -39.5
tests ok
```
